# First out-of-phase specular angle for electrons on stepped GaAs(001)

## Problem

In reflection high-energy electron diffraction, electrons of kinetic energy 15 keV strike a GaAs(001) surface at a small glancing angle $\theta$, measured in vacuum from the plane of the terraces. The surface has terraces at two levels, separated by one Ga–As bilayer of height $d = 0.283$ nm.

(a) Find the relativistic wavelength of the electrons.

(b) Find the phase between the specular waves from the two levels, and decide whether the angle in vacuum or the refracted angle inside the crystal enters it.

(c) Find the specular intensity when a fraction $f$ of the surface lies at the upper level.

(d) Show that the first out-of-phase condition occurs near 0.50 degrees. "First" means the smallest positive angle.

(e) Estimate how far the answer can be trusted on a real surface.

Assume elastic scattering and terraces that reflect identically. The terraces are wide enough for scattering at their edges to be neglected, yet close enough together to be illuminated coherently.

## Solution

The algebra is in atomic units, $\hbar = m = e = 1$, in which the speed of light is $c = 137.036$ and momentum equals wave number.

### (a) Wavelength

The total energy of a free electron is its rest energy $c^2$ plus its kinetic energy $T$. The relativistic relation between energy and momentum reads

$$(T + c^2)^2 = c^2k^2 + c^4 .$$

Expanding the left side gives $T^2 + 2Tc^2 + c^4$. The term $c^4$ cancels, and division by $c^2$ leaves

$$k^2 = 2T + \frac{T^2}{c^2} = 2T\left(1 + \frac{T}{2c^2}\right), \qquad \lambda = \frac{2\pi}{k}.$$

For $T \ll c^2$ the bracket tends to 1 and the nonrelativistic result $k^2 = 2T$ returns. Here $T = 551.240$ hartree and the bracket is 1.014677, so

$$k = \sqrt{2 \times 551.240 \times 1.014677} = 33.446 .$$

This is 632.045 nm$^{-1}$, and therefore

$$\lambda = \frac{2\pi}{632.045\ \text{nm}^{-1}} = 0.009941\ \text{nm} = 0.09941\ \text{angstrom}.$$

### (b) Phase between the terraces

Let $z$ point out of the crystal, and let $k_z = k\sin\theta$ be the positive normal wave number in vacuum. With the time factor $e^{-i\omega t}$, the incident and specular parts of the wave above a wide terrace are

$$\psi = e^{i\mathbf{k}_\parallel\cdot\mathbf{r}}\left(e^{-ik_z z} + r\,e^{ik_z z}\right).$$

The complex amplitude $r$ contains everything that happens inside the crystal: refraction, absorption and multiple scattering.

Now raise the whole crystal by $d$. The new solution is the old one with $z$ replaced by $z-d$:

$$e^{-ik_z(z-d)} + r\,e^{ik_z(z-d)} = e^{ik_z d}\left(e^{-ik_z z} + r\,e^{-2ik_z d}\,e^{ik_z z}\right).$$

The common factor in front only rescales the incident wave to its former amplitude. The raised crystal thus has the reflection amplitude

$$r_d = r\,e^{-i\phi}, \qquad \phi = 2k_z d = 2kd\sin\theta .$$

In GaAs(001) the lattice translation that joins successive bilayers also has a sideways part $\mathbf{s}$. It multiplies the incident and specular waves by the same factor $e^{-i\mathbf{k}_\parallel\cdot\mathbf{s}}$, because both have the same $\mathbf{k}_\parallel$, and so it leaves $\phi$ unchanged.

The phase has a simple geometric reading. Raising a mirror by $d$ moves the image of the source by $2d$ along the normal. The component of this shift along the reflected ray is $2d\sin\theta$, which is the path difference. Multiplied by $k$, it gives $\phi$.

**The vacuum angle therefore enters.** The attractive mean potential inside the crystal, the inner potential, changes $r$, but it changes it equally for both levels. For a rough inner potential of 14 eV the glancing angle inside the crystal is about 1.8 degrees when the outside angle is 0.503 degrees. Inserting the inside wave vector into the terrace phase would give about $3.6\pi$, which is not the phase between the two reflected waves.

A numerical solution of the wave equation tests this conclusion. Let $U(z)$ be the depth of the potential. Inside the crystal $T$ becomes $T+U$ in the energy relation, while $\mathbf{k}_\parallel$ is conserved. Without the small term $U^2/c^2$, the normal motion obeys

$$\psi'' + \left[k_z^2 + 2\left(1+\frac{T}{c^2}\right)U(z)\right]\psi = 0 .$$

The equation was solved for absorbing crystals of 80 and of 81 layers, with a potential modulated by 40 per cent within each layer. The two reflected amplitudes were added with equal weights. With mean potential 14 eV and absorptive part 1.5 eV, the sum is smallest at 0.5032 degrees. With 5 eV and 1.0 eV, the minimum is again at 0.5032 degrees. The inner potential does not move it.

### (c) Intensity

A fraction $1-f$ of the surface reflects with amplitude $r$ and a fraction $f$ with $r\,e^{-i\phi}$. Relative to a flat surface, the intensity is

$$\frac{I}{I_{\text{flat}}} = \left|1-f+f e^{-i\phi}\right|^2 = (1-f)^2 + f^2 + 2f(1-f)\cos\phi .$$

Since $(1-f)^2 + f^2 = 1 - 2f(1-f)$, the right side equals $1 - 2f(1-f)(1-\cos\phi)$. With $1-\cos\phi = 2\sin^2(\phi/2)$ it becomes

$$\frac{I}{I_{\text{flat}}} = 1 - 4f(1-f)\sin^2\frac{\phi}{2}.$$

For any coverage between 0 and 1 this ratio is lowest when $\phi$ is an odd multiple of $\pi$. There it equals $1-4f+4f^2 = (1-2f)^2$. Complete cancellation needs half coverage, $f = 1/2$. At $f = 1/4$ the out-of-phase condition still leaves a quarter of the flat-surface intensity. Because $I_{\text{flat}}$ itself varies with angle, the measured intensity at such a coverage can have its minimum at a clearly different angle. Dividing by the flat-surface intensity at each angle removes this effect.

### (d) The first out-of-phase angle

The condition is $\phi = (2n+1)\pi$ with $n = 0, 1, 2, \dots$ Inserting $\phi = 2kd\sin\theta$ and $k = 2\pi/\lambda$ gives

$$\frac{4\pi d}{\lambda}\sin\theta_n = (2n+1)\pi \quad\Longrightarrow\quad \sin\theta_n = \frac{(2n+1)\lambda}{4d}.$$

Between grazing and normal incidence, $\phi$ rises steadily from zero with $\theta$. The value $\phi = \pi$ is thus reached before any other odd multiple, and $n = 0$ is the first condition. The path difference is then half a wavelength. Numerically,

$$\sin\theta_0 = \frac{0.009941}{4\times 0.283} = 0.008782, \qquad \theta_0 = 8.782\ \text{mrad} = 0.503^\circ .$$

This is the required result, near 0.50 degrees.

The nonrelativistic wavelength, 0.010014 nm, would give 0.507 degrees. The relativistic correction lowers the angle by about 0.7 per cent, which shows in the third digit.

The opposite case is $\phi = 2\pi$, or $\sin\theta = \lambda/(2d)$, which occurs at 1.006 degrees. There the two levels reflect in phase, and in this model the specular intensity does not depend on $f$. The next out-of-phase angle, $n = 1$, is 1.510 degrees.

### (e) Limits of the result

**Terrace width.** An incoming ray that just clears an upper edge lands a distance $d/\tan\theta$ further on. An outgoing ray needs the same clearance before the next rising edge. On a lower terrace between two higher ones, the edge zones along the beam add up to

$$\frac{2d}{\tan\theta_0} = 64\ \text{nm}.$$

Diffraction sets a related length. A terrace of length $L$ along the beam presents a width $L\sin\theta$ across it, while a wave spreads over about $\sqrt{\lambda L}$ in travelling the distance $L$. The terrace acts as a separate mirror if $L\sin\theta \gg \sqrt{\lambda L}$, that is, if

$$L \gg \frac{\lambda}{\sin^2\theta_0} = 129\ \text{nm}.$$

A crude estimate of the resulting shift drops the hidden part of the lower terraces. At half coverage, with visible fraction $a = 1 - 2d/(L\tan\theta)$, the intensity becomes

$$\frac{I}{I_{\text{flat}}} = \frac{|1+a e^{-i\phi}|^2}{4} = \frac{(1-a)^2}{4} + a\cos^2\frac{\phi}{2}.$$

At $\theta_0$ the second term is zero and has zero slope. The first term still decreases with angle, because less of the terrace is hidden at steeper incidence. In this estimate the minimum therefore moves upward. For $L = 500$ nm it lies at 0.504 degrees, with 0.4 per cent of the flat-surface intensity left. For $L = 100$ nm it lies at about 0.54 degrees, with about 10 per cent left. These angles should not be used as corrections or as error bounds. The spreading width $\sqrt{\lambda L}$ is 2.2 nm and 1.0 nm in the two cases, larger than the step itself, so sharp ray shadows are not a faithful description. Diffraction at the edges also changes the phase of the reflected waves, which the estimate leaves out, and this can shift the minimum by much more than the ray picture suggests, even for wide terraces.

**Beam divergence.** Near $\theta_0$ an angular error $\delta\theta$ changes $\phi$ by about $\pi\,\delta\theta/\theta_0$. At half coverage the intensity is $\cos^2(\phi/2)$, so an rms divergence $\sigma$ leaves on average

$$\left(\frac{\pi\sigma}{2\theta_0}\right)^2 = \left(\frac{\pi\times 0.10}{2\times 8.782}\right)^2 = 3.2\times 10^{-4}$$

of the flat-surface intensity for $\sigma = 0.10$ mrad, a rough value for a well-collimated beam. The same divergence spreads the wave number along the surface by $k\sigma\sin\theta_0$. Its inverse, about 1800 nm, is a measure of the coherence length. Terraces of 500 nm lie between this length and the 129 nm found above, but they exceed the latter only about fourfold, so edge diffraction can still shift their minimum noticeably.

**Unlike terraces.** If the two levels carry different surface reconstructions, their reflection phases may differ. Let this add $\delta$ to the phase between them. The condition becomes $\phi + \delta = \pi$, so that $\sin\theta = (\pi-\delta)/(2kd)$. An assumed $\delta = 0.3$ rad moves the angle to 0.455 degrees, a larger shift than the relativistic correction.

**The real growth chamber.** GaAs is grown hot, and 850 K is a reasonable round temperature for the estimate. With a rough expansion coefficient of $6\times10^{-6}$ K$^{-1}$, heating from 300 K to 850 K enlarges $d$ by about 0.3 per cent and lowers $\theta_0$ by the same fraction, which is a minor change. The assumption of wide terraces can fail more seriously. Islands formed during layer-by-layer growth can be only a few tens of nanometres across, shorter than the 64 nm and the 129 nm found above. For such a surface 0.503 degrees is a reference angle, not a reliable prediction of the intensity minimum.

**Setting the angle.** A magnetic field $B$ perpendicular to the beam bends it on a radius $p/(eB)$, where in SI units $p = \hbar k$. Over a path $\ell$ the bend is about $eB\ell/p$. For a rough Earth field of 50 microtesla and $\ell = 0.3$ m this is about 2 degrees, roughly four times $\theta_0$. If the bend lies in the plane of incidence, it changes the glancing angle directly. The angle must then be determined at the sample and not read from the direction of the gun. The numerical output lists the values used here.

## Table of computed values

```
Kinetic energy: 15000 eV
Step height: 0.283 nm
Kinetic energy T: 551.240 hartree
Speed of light c: 137.036 a.u.
Relativistic factor 1+T/(2c^2): 1.014677
Wave number k: 33.4464 a.u.
Wave number k: 632.045 1/nm
Relativistic wavelength: 0.009941 nm
Relativistic wavelength: 0.09941 angstrom
Nonrelativistic wavelength: 0.010014 nm
sin(theta_0): 0.0087818
First out-of-phase angle: 0.5032 deg
First out-of-phase angle: 8.782 mrad
Same, nonrelativistic wavelength: 0.5068 deg
First in-phase angle above zero: 1.0064 deg
Second out-of-phase angle: 1.5097 deg
Wave-equation minimum, 14 eV inner: 0.5032 deg
Wave-equation minimum, 5 eV inner: 0.5032 deg
Rough inner potential: 14 eV
Glancing angle inside crystal: 1.833 deg
Phase if inside angle were used: 3.644 pi
Edge zone 2d/tan(theta_0): 64.4 nm
Length lambda/sin^2(theta_0): 128.9 nm
Terrace 500 nm, crude minimum: 0.5041 deg
  intensity left there (flat = 1): 0.0041
  Fresnel width: 2.23 nm
Terrace 100 nm, crude minimum: 0.5432 deg
  intensity left there (flat = 1): 0.0954
  Fresnel width: 1.00 nm
Rough rms beam divergence: 0.10 mrad
Intensity left by divergence (flat = 1): 3.20e-04
Coherence length along surface: 1802 nm
Rough thermal expansion coefficient: 6.0e-06 1/K
Room and growth temperature: 300, 850 K
Out-of-phase angle at growth temperature: 0.5015 deg
Assumed extra phase, unlike terraces: 0.3 rad
Out-of-phase angle with extra phase: 0.4551 deg
Rough Earth field: 50 microtesla
Gun-to-sample flight path: 0.3 m
Bend of beam, field across path: 2.07 deg
```
